When Fourier Conduction Fails Beneath a Nanoscale GaN Hotspot

A thermal simulation of a GaN transistor has to settle early whether the heat equation, with the bulk conductivity, may be used right up to the hotspot. If it may not, the peak temperature needs phonon transport. The decision rests on how the heater size D compares with the mean free paths Λ of the phonons that carry the heat. It also depends on the error one accepts, because the paths are spread over more than two decades.

**What is compared**

Let F be the true peak temperature rise divided by the Fourier value for the same source and the same bulk conductivity k. Fourier conduction fails by 10 % when F = 1.1 and by a factor of two when F = 2.

Sort the phonons into groups i with heat capacity C_i per volume, speed v_i, relaxation time τ_i and path Λ_i = v_i τ_i. Kinetic theory gives

k = Σ k_i,  k_i = C_i v_i Λ_i / 3.

The accumulation α(D) is the fraction of k carried by groups with Λ_i < D.

The numbers below come from an isotropic model at T = 300 K, with round parameters of the rough size suited to GaN. One longitudinal branch has sound speed s = 8 km/s and two transverse branches have s = 4 km/s. The wavevector κ runs up to κ_m = 11 nm⁻¹. With θ = πκ/(2κ_m),

ω = (2/π) s κ_m sin θ,  v = dω/dκ = s cos θ.

A branch contributes k_B E κ² dκ/(2π²) to the heat capacity, where E = [y/sinh y]² and y = ħω/(2k_B T). Scattering follows

1/τ = bω² + aω⁴,  a = 2×10⁻⁴⁵ s³.

A numerical root search sets b = 2.04×10⁻¹⁷ s, so that k = 200 W/(m K). Sums over κ are done by Gauss–Legendre quadrature. They give C = Σ C_i = 8.7×10⁵ J/(m³ K) for the acoustic modes and a heat-capacity-weighted mean speed of 1.93 km/s.

**Back of the envelope**

A single average path would be

3k/(C v_mean) = 600/(8.7×10⁵ × 1930) m ≈ 0.36 µm.

The distribution looks different. Paths below 0.14 µm carry 10 % of the heat, paths below 0.99 µm carry 50 %, and paths below 29 µm carry 90 %.

Near the hotspot a phonon stops responding to the local temperature gradient either when it scatters, at a rate 1/Λ per unit length, or when it leaves the hot region, at a rate of about 1/D. Adding the rates replaces Λ by Λ/(1 + Λ/D), so

F ≈ 1 / Σ (k_i/k)/(1 + Λ_i/D).  (hand estimate)

Three quantiles are enough to use it. Let the 10, 50 and 90 % paths stand for the nearest parts of the distribution, which have weights 0.3, 0.4 and 0.3. For D = 1 µm,

0.3/1.14 + 0.4/1.99 + 0.3/30.2 = 0.263 + 0.201 + 0.010 = 0.474,

so F ≈ 2.1. The same sum for D = 100 nm is 0.162, so F ≈ 6.

The estimate also shows why the median path matters. With u = ln(Λ/D), the weight 1/(1 + eᵘ) equals 1/2 plus an odd function of u. If the distribution of heat over ln Λ were symmetric about its median, the odd part would cancel at D = Λ_median, and the hand estimate would give F = 2 there. The present distribution is not symmetric, but the factor-of-two size still lies close to the median.

**Controlled derivation**

Take a steady state and a rise small compared with 300 K. Let g_i be the excess energy density of group i travelling in direction n, normalized so that its average over directions, ⟨g_i⟩, is the energy density of the group. Heat enters at power density Q and is shared in proportion to heat capacity, p_i = C_i/C. In the relaxation-time approximation

v_i n·∇g_i = (C_i T_b − g_i)/τ_i + p_i Q.

The auxiliary temperature T_b is fixed by requiring that scattering conserves energy:

Σ (C_i T_b − ⟨g_i⟩)/τ_i = 0.

For a source varying as exp(iq·r), with μ the cosine of the angle between n and q, the gradient becomes iqμ. Multiplying by τ_i gives

(1 + iqΛ_i μ) g_i = C_i T_b + τ_i p_i Q.

Divide by the bracket and average over μ. The imaginary part is odd and drops out:

A_i = ∫₀¹ dμ/(1 + q²Λ_i²μ²) = arctan(qΛ_i)/(qΛ_i),

⟨g_i⟩ = A_i (C_i T_b + τ_i p_i Q).

Insert this into energy conservation and collect the terms in T_b:

T_b Σ (C_i/τ_i)(1 − A_i) = Q Σ p_i A_i.

Define the temperature rise as acoustic energy density over heat capacity, T = Σ⟨g_i⟩/C. Then T = T_b Σ p_i A_i + Q Σ p_i τ_i A_i/C, and the response R = T/Q is

R(q) = (Σ p_i A_i)² / Σ (C_i/τ_i)(1 − A_i) + Σ p_i τ_i A_i / C.

To read the denominator, put x_i = qΛ_i and define

S(x) = 3(1 − arctan x / x)/x².

Since x_i²/τ_i = q² v_i² τ_i, each term is

(C_i/τ_i)(1 − A_i) = (C_i/τ_i)(x_i²/3) S(x_i) = q² k_i S(x_i).

S is the fraction of a group's diffusive conduction that survives at wavevector q. It tends to 1 for short paths and to 3/x² for long ones. When all x_i are small, R → 1/(kq²), which is Fourier's law.

Now place the hotspot at the GaN surface. If the surface is adiabatic and reflects phonons specularly, the half-space is equivalent to full space with a mirrored source of total power 2P. For a Gaussian source of width σ the transform is 2P exp(−q²σ²/2), and the heater size is the full width at half maximum, D = 2√(2 ln 2) σ = 2.355σ. The peak rise is

T(0) = ∫ d³q/(2π)³ 2P exp(−q²σ²/2) R(q)
= (P/π²) ∫₀^∞ q² exp(−q²σ²/2) R(q) dq.

Fourier's R = 1/(kq²) leaves a Gaussian integral equal to √(π/2)/σ, hence

ΔT_F = P/(π√(2π) kσ).

Dividing the two results gives

F = √(2/π) σ ∫₀^∞ exp(−q²σ²/2) k q² R(q) dq.

This is an average of kq²R over a half-Gaussian of wavevectors with mean √(2/π)/σ = 1.88/D. Since S = 1/2 at x = 1.37, a path of 1.37D/1.88 = 0.73D is half suppressed at the mean wavevector. That gives the comparison of Λ with D a definite scale.

**One path: where the coefficient comes from**

With a single group, R = (τ/C) A/(1 − A). Because kτ/C = Λ²/3,

kq²R = (x²/3) A/(1 − A).

For small x, A ≈ 1 − x²/3 + x⁴/5, so 1 − A ≈ (x²/3)(1 − 3x²/5), and

kq²R ≈ (1 − x²/3)(1 + 3x²/5) ≈ 1 + 4x²/15.

The half-Gaussian average of q² is 1/σ², so a large heater has

F ≈ 1 + (4/15) Λ²/σ².

For large x, A ≈ π/(2x) and 1 − A ≈ 1, so kq²R ≈ πx/6. A small heater then has

F ≈ (π/6)√(2/π) Λ/σ = 0.98 Λ/D.

The ballistic limit thus supports the coefficient of one in the hand estimate.

**Many paths: a slow return to Fourier**

At low frequency 1/τ ≈ bω² and Λ ≈ s/(bω²). One branch has C_i = k_B ω² dω/(2π² s³), so

k_i = C_i s² τ_i/3 = k_B dω/(6π² s b).

Equal frequency intervals carry equal heat down to ω = 0, while Λ² grows as ω⁻⁴. The mean of Λ² diverges, and the quadratic law above cannot be averaged over the distribution.

Return to R at small q. The leading correction to kq²R is δ = Σ (k_i/k)(1 − S). Expanding 1/(1 − δ) also gives δ², which varies as q because δ itself will turn out to vary as √q. The corrections from Σ p_i A_i and from the last term of R vary as q^(3/2) and q². All of these are smaller than δ at small q. Substitute ω = √(sq/b) w, which makes x = w⁻²:

δ = (J/k) √q Σ_branches [k_B/(6π² s b)] √(s/b),

J = ∫₀^∞ [1 − S(w⁻²)] dw.

Writing S(x) = 3∫₀¹ μ² dμ/(1 + x²μ²) gives

1 − S(w⁻²) = 3∫₀¹ μ² · μ²/(w⁴ + μ²) dμ.

With w = √μ t, the integral of μ²/(w⁴ + μ²) over w is √μ ∫₀^∞ dt/(1 + t⁴) = √μ π/(2√2). Therefore

J = [3π/(2√2)] ∫₀¹ μ^(5/2) dμ = 3π/(7√2) = 0.952.

The half-Gaussian average of √q is 0.822/√σ, where 0.822 = 2^(1/4) Γ(3/4)/√π. Hence, for large D,

F − 1 → √(D₀/D),

D₀ = 2.355 [0.952 × 0.822 × Σ_branches k_B √(s/b)/(6π² s b k)]² ≈ 0.42 µm.

In this limit, halving the error requires a heater four times larger.

**Comparison**

Take P = 10 µW and D = 100 nm, so σ = 42.5 nm. Fourier's law gives

ΔT_F = 10⁻⁵/(7.87 × 200 × 42.5×10⁻⁹) K ≈ 0.15 K.

Numerical integration gives F = 8.8, so the model's rise is 1.3 K. Other sizes follow in the same way; the last column is the cruder rule that deletes every path longer than D.

D: F | hand estimate | 1/α
50 nm: 17 | 10 | 62
100 nm: 8.8 | 6.4 | 17
500 nm: 2.9 | 2.7 | 2.8
1 µm: 2.1 | 2.1 | 2.0
10 µm: 1.25 | 1.29 | 1.20

The hand estimate of F is within about 6 % from 500 nm upward and about 40 % low at 50 nm. For large heaters it overstates the small excess F − 1 by up to about 30 %, which moves its 10 % size to 77 µm. Its ballistic limit, 3k/(C v_mean D), contains the mean speed, whereas the last term of R weights each group by τ_i = Λ_i/v_i, that is by 1/v. At 50 nm the groups with Λ > D hold 58 % of the heat capacity, and their average of 1/v is almost equal to 1/v_mean. The slow phonons have shorter paths but still enter that term: setting every v_i in it to v_mean at fixed Λ_i lowers F from 17 to 13, which is more than half of the gap.

The deletion rule works near 1 µm but overshoots badly below 100 nm, because long-path phonons still carry energy away. When D is only a few nanometres, the paths it keeps belong to slow phonons near the zone edge. At a small angle φ from the edge, Λ ∝ φ and k_i ∝ v² dφ ∝ φ² dφ, so α ∝ D³. Between 5 and 10 nm the computed 1/α varies as D^(−2.9), and F as D^(−1.2).

Solving F(D) = 1.1, 1.5 and 2 numerically gives

10 % excess: D ≈ 52 µm
50 % excess: D ≈ 3.3 µm
100 % excess: D ≈ 1.2 µm.

At the last size, 53 % of the heat is carried by paths shorter than D. A model with the single 0.36 µm path puts the same thresholds at 1.2, 0.44 and 0.26 µm, far too small for this distribution.

**How far to trust the thresholds**

The 10 % size depends on the longest paths, which rest on extending the bω² scattering law to zero frequency. Add a scattering rate v/L with L = 10 µm, leaving b unchanged. Then k falls to 155 W/(m K), no path exceeds L, and for D much larger than L every term of kq²R expands in q², so F − 1 falls as 1/D². Relative to this sample's own conductivity, the 10 % size drops from 52 to 6.6 µm and the factor-of-two size from 1.2 to 0.64 µm.

At D = 100 nm the actual rise remains 1.3 K. F falls from 8.8 to 6.8 because the Fourier reference has risen with the lower k. The nanoscale temperature is therefore much less sensitive to the long-path tail than the threshold for small errors is.

The results hold for a small rise about 300 K at a compact hotspot on deep GaN. In a hotter device stronger phonon scattering shortens the paths, which lowers k and shrinks the threshold sizes. A layer thinner than the threshold sizes brings in its lower interface and substrate, and a hotspot elongated along a gate needs an average with more weight at small q, which lowers F. The model also omits energy held in optical modes and assumes how heat enters the acoustic ones. These omissions matter most at the smallest D, where F = 17 is a model value rather than a prediction for a device. Within these limits the decision is clear for a compact hotspot of 100 nm or less: Fourier's law with the bulk conductivity underestimates the peak rise several-fold. In a real transistor the hotspot usually extends much further along the gate, and the factor must then be computed for that shape.
